# Level Crossing in Equal-Width Hard-Wall InAs and GaSb Layers

## Problem

An InAs layer and a GaSb layer have the same width $d$. The conduction edge of InAs lies 0.15 eV below the valence edge of GaSb, a broken-gap alignment. Electrons are confined to the InAs layer and heavy holes to the GaSb layer, in both cases by hard walls. The masses along the growth direction are $m_e=0.023\,m_0$ and $m_h=0.40\,m_0$, where $m_0$ is the free-electron mass.

Show that the lowest electron level and the lowest heavy-hole level cross at one width, near 10.7 nm. Find the energy at which they meet, and say on which side of the crossing there is a gap.

The bands are parabolic and flat within each layer, and the in-plane wavevector is zero. The "lowest" hole level is the one with the smallest confinement energy.

## Hints

1. Put both levels on one energy scale, that of an electron, with its zero at the InAs conduction edge. Which way does confinement move a hole level on this scale?
2. Write the difference of the two levels as a function of $d$. Does it ever turn back?
3. The two confinement energies must together use up the whole overlap. Which carrier supplies most of it?

## Full solution

**The two levels.** Let $z$ run across a layer from 0 to $d$. For a carrier of mass $m$ and confinement energy $\varepsilon$,

$$-\frac{\hbar^2}{2m}\psi''=\varepsilon\psi,\qquad \psi(0)=\psi(d)=0 .$$

The condition at $z=0$ selects $\psi\propto\sin kz$. The condition at $z=d$ requires $kd=n\pi$ with $n=1,2,\dots$, so

$$\varepsilon_n=\frac{\hbar^2\pi^2n^2}{2md^2}.$$

For the electron this energy is added to the InAs conduction edge, which is the zero of energy:

$$E_e=\frac{\hbar^2\pi^2}{2m_ed^2}.$$

The heavy-hole band curves downward on the electron energy scale. Its edge is at $\Delta=0.15$ eV, and a state of wavenumber $k$ lies at $\Delta-\hbar^2k^2/(2m_h)$. Confinement therefore pushes the hole level down:

$$E_h=\Delta-\frac{\hbar^2\pi^2}{2m_hd^2}.$$

**The crossing.** Define the signed gap $G=E_e-E_h$. Subtracting the levels gives

$$G(d)=\frac{\hbar^2\pi^2}{2d^2}\left(\frac1{m_e}+\frac1{m_h}\right)-\Delta
=\frac{\hbar^2\pi^2}{2\mu d^2}-\Delta,\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

The confinement energies add because the electron level moves up while the hole level moves down. As $d$ grows from zero, $G$ falls steadily from $+\infty$ towards $-\Delta$. It therefore passes through zero once. Setting $G=0$ and solving for the positive width gives

$$d_0^2=\frac{\hbar^2\pi^2}{2\mu\Delta},\qquad d_0=\frac{\pi\hbar}{\sqrt{2\mu\Delta}} .$$

**Numbers.** It helps to define $C=\hbar^2/(2m_0)=0.03810$ eV nm², so that masses can be entered in units of $m_0$. Then

$$\frac1\mu=\frac1{0.023}+\frac1{0.40}=43.478+2.500=45.978,\qquad \mu=0.02175,$$

$$d_0=\sqrt{\frac{\pi^2\times0.03810\times45.978}{0.15}}\ \text{nm}
=\sqrt{115.26}\ \text{nm}=10.74\ \text{nm}.$$

This is the required crossing near 10.7 nm. Diagonalizing the two hard-wall Hamiltonians on a grid of 1000 interior points, and searching for the width at which their levels meet, gives the same width to the digits shown.

**The meeting energy.** At $d_0$, the crossing condition gives $\hbar^2\pi^2/(2d_0^2)=\mu\Delta$. Inserting this in each confinement energy yields

$$E_e=\Delta\frac{\mu}{m_e}=0.1418\ \text{eV},\qquad
\Delta-E_h=\Delta\frac{\mu}{m_h}=0.0082\ \text{eV}.$$

Their sum is $\Delta$, as it must be. The common level lies just below the GaSb valence edge, because the light electron supplies about 95% of the required confinement energy.

The limit of a very heavy hole shows the same thing. If $m_h\to\infty$, then $\mu\to m_e$ and

$$d_0\to\sqrt{\frac{\pi^2\times0.03810}{0.023\times0.15}}\ \text{nm}=10.44\ \text{nm}.$$

Removing hole confinement altogether changes the width by only 0.3 nm.

**The two sides.** Since $\hbar^2\pi^2/(2\mu)=\Delta d_0^2$, the signed gap can be written as

$$G(d)=\Delta\left[\left(\frac{d_0}{d}\right)^2-1\right].$$

For $d<d_0$ the electron level lies above the hole level and there is a gap. For $d>d_0$ the order is inverted. At 9 nm, $G=0.063$ eV; at 12 nm, $G=-0.030$ eV.

Differentiation gives the sensitivity to width at the crossing:

$$\left.\frac{dG}{dd}\right|_{d_0}=-\frac{2\Delta}{d_0}=-0.0279\ \text{eV/nm}.$$

Increasing both layers by 0.3 nm, about half a lattice constant, lowers $G$ by 0.008 eV in this linear estimate.

**Comparison with real layers.** The overlap and electron mass are rough typical values for InAs/GaSb. The hole mass is on the heavy side for growth along [001], where values near 0.25 are also used. With 0.25 in place of 0.40, $1/\mu=47.478$ and the crossing moves to 10.9 nm, so this choice matters little. The parabolic electron band matters much more: replacing it in Variation 2 brings the crossing to 9.3 nm. Removing the hard walls as well puts it between about 8.7 and 9.4 nm, depending on the electron's superlattice wavevector along the growth direction. The value 10.7 nm is thus a property of the stated model, not a thickness to be used for growth without further calculation.

Strain and thermal charge can also be sized, one at a time, with the other hard-wall assumptions held fixed.

*Strain.* Take rough lattice constants of 0.6058 nm for InAs and 0.6096 nm for GaSb. InAs matched in-plane to GaSb is stretched by $e=0.00627$. Its surface normal to growth is free of stress, so $C_{11}e_{zz}+2C_{12}e=0$, where $C_{11}$ and $C_{12}$ are elastic constants. The volume strain is therefore

$$2e+e_{zz}=2e\left(1-\frac{C_{12}}{C_{11}}\right).$$

With a rough ratio $C_{12}/C_{11}=0.54$ and a conduction deformation potential of $-5.0$ eV, the InAs conduction edge falls by 0.029 eV. If 0.15 eV is the overlap before strain, the overlap rises to 0.179 eV. Since $d_0\propto\Delta^{-1/2}$, the crossing moves to 9.8 nm. If 0.15 eV already includes strain, this correction must not be applied again.

*Temperature and charge.* At the crossing, heat creates electrons in InAs and an equal number of holes in GaSb. Let $E_0$ be the common level, $E_F$ the Fermi energy and $x=(E_F-E_0)/k_BT$. Keep only the lowest level of each carrier, with two spin states per level. With in-plane masses taken equal to the growth masses, the sheet density $n$ follows from neutrality:

$$n=\frac{m_ek_BT}{\pi\hbar^2}\ln(1+e^x)=\frac{m_hk_BT}{\pi\hbar^2}\ln(1+e^{-x}).$$

At 300 K this gives $n\approx5\times10^{11}$ cm⁻². Three simplifications need a closer look: two concern the holes and one the electrons. The second hole level lies only $3\times0.0082\approx0.025$ eV below the first, about $k_BT$; including the higher hole levels raises $n$ to about $6\times10^{11}$ cm⁻². The in-plane heavy-hole mass at the GaSb band edge is also much smaller than the growth mass. Using a rough value of $0.055\,m_0$ at all energies would lower $n$ to about $3\times10^{11}$ cm⁻², even with the higher levels included. That is too low, because it leaves out the mixing with light holes, which makes the confined hole bands heavier in the plane. A four-band Luttinger estimate with hard walls, taken as isotropic in the plane and with rough parameters $\gamma_1=13.4$, $\gamma_2=4.7$ and $\gamma_3=6.0$, brings $n$ back to about $6\times10^{11}$ cm⁻².

All these densities use the band-edge electron mass. The electron level lies about 0.14 eV above the InAs edge, where the two-band dispersion of Variation 2 makes the in-plane mass larger by a factor of about $1+2\times0.142/0.40=1.7$. Including this dispersion raises $n$ at 300 K to about $9\times10^{11}$ cm⁻², whether the holes are described by the simple confined levels or by the Luttinger bands.

Suppose that the layers repeat periodically and that the charge is uniform within each layer. By symmetry the field vanishes at each layer centre. At distance $u$ from the centre its magnitude is $enu/(\epsilon d)$, where $e$ is now the elementary charge and $\epsilon$ the permittivity. An electron's energy therefore changes by $e^2nu^2/(2\epsilon d)$ between the centre and $u$. At the interface, $u=d/2$, this is $e^2nd/(8\epsilon)$; its mean over the half-layer is $e^2nd/(24\epsilon)$. The layer mean and the interface thus differ by $e^2nd/(12\epsilon)$. The two layers contribute equally, giving a total

$$\delta=\frac{e^2nd}{6\epsilon}.$$

The negative InAs layer is raised relative to the positive GaSb layer, so the overlap is reduced. Each level is taken to shift with the mean energy of its layer. For a rough relative permittivity of 15 and the density $5\times10^{11}$ cm⁻², $\delta\approx0.01$ eV at 300 K and the crossing moves out by about 0.4 nm. At 77 K, $\delta=0.003$ eV.

The uniform charge makes these values too small. The hard-wall states are concentrated near the layer centres, where the energy shift is largest. Using their actual densities raises the overlap loss to about 0.020 eV at 300 K and 0.005 eV at 77 K, and the 300 K crossing then moves out by about 0.9 nm. These values still use the first density estimate, $5\times10^{11}$ cm⁻² at 300 K. With $9\times10^{11}$ cm⁻² the 300 K loss at the original width would be about 0.03 eV. With one level of each carrier, the density at a crossing depends only on the masses and the temperature, so in this estimate it is the same at the shifted width. The band parameters are held fixed as temperature changes.

The corrections should not simply be added, since each changes the conditions under which the others act. Apart from the thermal density, motion in the plane is also outside the calculation. Coupling between electrons and heavy holes at nonzero in-plane wavevector would have to be included before using the inverted levels to describe a complete band structure.

## Variation 1: the second heavy-hole level

**Question.** At what width does the first electron level meet the second heavy-hole level?

**Solution.** For electron level $n$ and hole level $j$, the confinement energies carry factors $n^2$ and $j^2$. Repeating the crossing condition gives

$$d_{nj}^2=\frac{\hbar^2\pi^2}{2\Delta}\left(\frac{n^2}{m_e}+\frac{j^2}{m_h}\right).$$

Both terms are smallest for $n=j=1$, so the crossing found above is the first one as the layers are widened. For $n=1$ and $j=2$,

$$d_{12}=\sqrt{\frac{\pi^2\times0.03810\,(43.478+4\times2.500)}{0.15}}\ \text{nm}=11.58\ \text{nm}.$$

Between 10.74 and 11.58 nm, the first electron level lies below the first hole level but above the second. The small separation of these widths reflects the heavy hole mass: the second hole level is still close to the valence edge.

## Variation 2: a nonparabolic electron and finite barriers

**Question.** How far does the crossing move when the electron follows a two-band dispersion and both carriers may enter the neighbouring layers? Use rough gaps of 0.40 eV for InAs and 0.80 eV for GaSb, without strain or charge.

**Solution.** Let $\varphi$ and $\chi$ be the conduction and light-hole parts of the electron state. With band edges $E_c,E_v$ and a coupling $P$ taken equal in both materials,

$$(E-E_c)\varphi=P\chi',\qquad (E-E_v)\chi=-P\varphi'.$$

In a uniform layer, put $\varphi=a\cos kz$ and $\chi=b\sin kz$. The equations become $(E-E_c)a=Pkb$ and $(E-E_v)b=Pka$. Eliminating $a$ and $b$ gives

$$(E-E_c)(E-E_v)=P^2k^2.$$

In InAs, $E_c=0$ and $E_v=-E_g$, with $E_g=0.40$ eV. At small $E$ this must reduce to $E=\hbar^2k^2/(2m_e)$, which fixes $P^2=E_g\hbar^2/(2m_e)$ and $P=0.814$ eV nm. Hence

$$E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m_e}.$$

First keep the hard walls, with $\varphi=0$ there and $k=\pi/d$. The factor in brackets exceeds one, so the electron level is lower than in the parabolic model at the same width. A narrower layer is needed to reach the hole level, and the crossing moves to 9.33 nm.

Now let the layers repeat periodically without hard walls. Label InAs by 1 and GaSb by 2. The two-band equations contain no infinite terms at an interface, so $\varphi$ and $\chi=-P\varphi'/(E-E_v)$ are continuous. At the superlattice zone centre, the relevant state has $\varphi$ even about every layer centre:

$$\varphi_1=A\cos k_1z,\qquad \varphi_2=B\cos k_2(z-d).$$

Here $z=0$ is the InAs centre, $z=d$ the GaSb centre and $z=d/2$ the interface. Continuity gives

$$A\cos\frac{k_1d}{2}=B\cos\frac{k_2d}{2},\qquad
-\frac{Ak_1\sin(k_1d/2)}{E-E_{v1}}=\frac{Bk_2\sin(k_2d/2)}{E-E_{v2}}.$$

Dividing the second equation by the first yields

$$\frac{k_1\tan(k_1d/2)}{E-E_{v1}}+\frac{k_2\tan(k_2d/2)}{E-E_{v2}}=0.$$

The heavy hole sees a barrier $V=0.15+0.40=0.55$ eV in InAs. Let $\varepsilon$ be its confinement energy and use the same hole mass in both materials. The wave is $\cos kz$ about the GaSb centre and decays as $e^{-\kappa|z|}$ outside. Continuity of the wave and its slope gives

$$k\tan\frac{kd}{2}=\kappa,\qquad k^2=\frac{2m_h\varepsilon}{\hbar^2},\qquad \kappa^2=\frac{2m_h(V-\varepsilon)}{\hbar^2}.$$

The crossing requires $E=\Delta-\varepsilon$. Solving this together with the two matching conditions gives

$$d=8.68\ \text{nm},\qquad E=0.1396\ \text{eV}.$$

At this width $\kappa\approx2.4$ nm⁻¹, so $\kappa d\approx21$ and treating the GaSb hole well as isolated is justified. As a check on the electron matching, expanding the two-band Hamiltonian at 8.68 nm in harmonics up to order 200 gives an electron level of 0.13961 eV, equal to the matched value at this precision.

The separate changes show what matters. A finite hole well alone, with the original parabolic hard-wall electron, moves the crossing only from 10.74 to 10.70 nm. Nonparabolicity alone moves it to 9.33 nm. Most of the remaining step to 8.68 nm comes from the spread of the zone-centre electron state through the GaSb layers: it has $k_1d\approx2.93$ instead of $\pi$, at nearly the same energy. The width is therefore reduced by a factor of about $2.93/\pi=0.93$.

This reduction belongs to the zone centre. Coupling between InAs layers turns the electron level into a miniband, which at 8.68 nm rises from 0.140 eV at the zone centre to 0.154 eV at the zone edge. At the edge the electron and heavy-hole levels meet only near 9.4 nm. The width 8.68 nm thus marks the crossing at the bottom of the miniband.

The electron state has 73% conduction character; the other 27% is light-hole character, which the parabolic model omits. Within this improved but still strain-free and charge-free model, the zone-centre crossing is about 2.1 nm below the hard-wall result.

The numerical output follows.

## Values computed for the example and the checks

```
HARD-WALL MODEL
overlap: 0.15 eV
electron mass: 0.023 m0
heavy-hole mass: 0.40 m0
hbar^2/(2 m0): 0.038100 eV nm^2
reduced mass: 0.02175 m0
crossing width, formula: 10.7360 nm
crossing width, diagonalization: 10.7360 nm
mesh shift, 500 to 1000 points: 1.3e-05 nm
common level at crossing: 0.14184 eV
hole confinement at crossing: 0.00816 eV
signed gap at 9 nm: 0.0634 eV
signed gap at 12 nm: -0.0299 eV
gap slope at crossing: -0.02794 eV/nm
gap change for +0.3 nm: -0.00838 eV
e1-hh2 crossing width: 11.579 nm
NONPARABOLICITY AND LEAKAGE (rough gaps)
InAs gap: 0.40 eV
GaSb gap: 0.80 eV
two-band coupling P: 0.8140 eV nm
hole barrier: 0.55 eV
crossing, nonparabolic electron only: 9.33 nm
crossing, finite hole well only: 10.70 nm
crossing, two-band superlattice: 8.68 nm
common level there, matching: 0.13961 eV
electron level there, Fourier: 0.13961 eV
basis shift, 100 to 200 waves: -3.8e-08 eV
conduction-band weight of electron: 0.726 (fraction)
STRAIN (rough constants)
InAs lattice constant: 0.6058 nm
GaSb lattice constant: 0.6096 nm
C12/C11 of InAs: 0.54 (ratio)
conduction deformation potential: -5.0 eV
in-plane strain of InAs: 0.627 percent
InAs conduction-edge shift: -0.0289 eV
hard-wall crossing with strain: 9.83 nm
TEMPERATURE AND CHARGE (first estimate)
relative permittivity: 15.0 (ratio)
thermal energy at 300 K: 0.02585 eV
width change worth kT at 300 K: 0.93 nm
sheet density at 300 K: 5.34 1e11 cm^-2
overlap loss at 300 K: 0.0115 eV
hard-wall crossing with 300 K charge: 11.17 nm
sheet density at 77 K: 1.37 1e11 cm^-2
overlap loss at 77 K: 0.0030 eV
```
